# High-temperature Flynn–Stoneham hopping of hydrogen between equivalent sites: a program that tests the result

```python
"""
Result under test: high-temperature Flynn-Stoneham hopping rate
    rate = (J^2/hbar) sqrt(pi/(4 Ea kT)) exp(-Ea/kT),   Ea = lam/4
J    tunnelling matrix element (half the tunnel splitting), eV
lam  lattice reorganisation energy = sum of S*E over phonon modes, eV
S, E Huang-Rhys factor and phonon energy of a mode;  kT thermal energy, eV
Times inside the program are in hbar/eV, so that hbar = 1 there.
The "kernel" is rate*hbar/J^2, in 1/eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson

KB = sc.k / sc.e
HBAR = sc.hbar / sc.e
M_H = sc.m_p
M_D = sc.physical_constants["deuteron mass"][0]


def fs_kernel(lam, kT):
    return np.sqrt(np.pi / (lam * kT)) * np.exp(-lam / (4 * kT))


def acoustic_bath(lam, cutoff, n=60):
    """Reorganisation-energy density proportional to E^2 below the cutoff."""
    u, w = np.polynomial.legendre.leggauss(n)
    u, w = (u + 1) / 2, w / 2
    E = cutoff * u
    return E, lam * 3 * u**2 * w / E


def time_grid(E, S, kT):
    half = 12 / np.sqrt(2 * np.sum(S * E) * kT)
    return np.linspace(-half, half, 4001)


def shifted_kernel(E, S, kT):
    """All-phonon golden-rule kernel on the shifted time contour."""
    x = E / (2 * kT)
    t = time_grid(E, S, kT)
    decay = (1 - np.cos(np.outer(t, E))) @ (S / np.sinh(x))
    return np.exp(-np.sum(S * np.tanh(x / 2))) * np.trapezoid(np.exp(-decay), t) \
        if hasattr(np, "trapezoid") else \
        np.exp(-np.sum(S * np.tanh(x / 2))) * np.trapz(np.exp(-decay), t)


def correlator(t, E, S, kT):
    """Thermal overlap of lattice evolutions for the two sites."""
    phase = np.outer(t, E)
    return np.exp(-(1 - np.cos(phase)) @ (S / np.tanh(E / (2 * kT)))
                  - 1j * np.sin(phase) @ S)


def log_correction(E, S, kT):
    """Leading logarithm of (all-phonon rate / high-temperature rate)."""
    lam = np.sum(S * E)
    b = lam / (4 * kT)
    mean_sq = np.sum(S * E**3) / lam / kT**2
    return mean_sq / 48 * (b + 1 + 0.75 / b)


def well_levels(mass, separation, barrier):
    """Four lowest levels (eV) of barrier*((x/a)^2-1)^2, sinc grid, nm."""
    x = np.linspace(-0.1, 0.1, 101)
    dx = x[1] - x[0]
    i = np.arange(len(x))
    d = i[:, None] - i[None, :]
    safe = np.where(d == 0, 1, d)
    kin = np.where(d == 0, np.pi**2 / 3, 2.0 * (-1.0)**np.abs(d) / safe**2)
    h2m = sc.hbar**2 / (mass * sc.e) * 1e18
    a = separation / 2
    H = h2m / (2 * dx**2) * kin + np.diag(barrier * ((x / a)**2 - 1)**2)
    return np.linalg.eigvalsh(H)[:4]


def well_levels_oscillator(mass, separation, barrier, n=90):
    """The same levels in a harmonic-oscillator basis."""
    h2m = sc.hbar**2 / (mass * sc.e) * 1e18
    b, a = 0.0102, separation / 2
    low = np.diag(np.sqrt(np.arange(1, n + 10)), 1)
    x = b / np.sqrt(2) * (low + low.T)
    dif = low - low.T
    x2 = x @ x / a**2
    one = np.eye(n + 10)
    H = -h2m / (4 * b**2) * dif @ dif + barrier * (x2 - one) @ (x2 - one)
    return np.linalg.eigvalsh(H[:n, :n])[:4]


# ---- test: exact two-site dynamics against second-order population ----
n, S1, J1, t_end = 60, 0.8, 0.003, 3.0
low = np.diag(np.sqrt(np.arange(1, n)), 1)
HL = np.diag(np.arange(n, dtype=float))
HR = HL + np.sqrt(S1) * (low + low.T) + S1 * np.eye(n)
H = np.block([[HL, J1 * np.eye(n)], [J1 * np.eye(n), HR]])
val, vec = np.linalg.eigh(H)
U = (vec * np.exp(-1j * val * t_end)) @ vec.T
p = np.exp(-np.arange(n))
p /= p.sum()
exact_pop = np.sum(np.abs(U[n:, :n])**2 @ p)
s = np.linspace(0, t_end, 2001)
C = correlator(s, np.array([1.0]), np.array([S1]), 1.0)
second_order = 2 * J1**2 * simpson((t_end - s) * C.real, x=s)
assert abs(exact_pop / second_order - 1) < 2e-4  # fourth order in J remains

# ---- test: explicit golden-rule sum over phonon occupations ----
kT = KB * 400.0
quanta = np.array([7, 11, 13, 17, 19, 23, 29, 31, 37, 41, 43])  # meV
E_t = quanta * 1e-3
lam_t = 0.8
S_t = lam_t * E_t / np.sum(E_t**2)
centre, kmax, n = 4000, 60, 220
weight = np.zeros(2 * centre + 1)
weight[centre] = 1.0
low = np.diag(np.sqrt(np.arange(1, n)), 1)
for q, e, S1 in zip(quanta, E_t, S_t):
    _, v = np.linalg.eigh(np.diag(np.arange(n) + S1)
                          + np.sqrt(S1) * (low + low.T))
    p = np.exp(-np.arange(n) * e / kT)
    fc = v**2 * (p / p.sum())[:, None]
    line = np.zeros(2 * kmax * q + 1)
    for k in range(-kmax, kmax + 1):
        line[(kmax + k) * q] = np.trace(fc, offset=k)
    weight = np.convolve(weight, line, "same")
sum_kernel = 2 * np.pi * weight[centre] / 1e-3
int_kernel = shifted_kernel(E_t, S_t, kT)
assert abs(sum_kernel / int_kernel - 1) < 1e-4
assert abs(np.log(sum_kernel / fs_kernel(lam_t, kT))
           - log_correction(E_t, S_t, kT)) < 0.015  # next order in E/kT


def bias_factor(drop, lam, kT):
    """Rate change when the final site lies lower by 'drop'."""
    return np.exp((drop / 2 - drop**2 / (4 * lam)) / kT)


for drop in (20, -100):
    found = weight[centre + drop] / weight[centre]
    assert abs(found / bias_factor(drop * 1e-3, lam_t, kT) - 1) < 0.03

# ---- test: unshifted real-time integral equals shifted one ----
E_b, S_b = acoustic_bath(0.8, 0.043)
t = time_grid(E_b, S_b, kT)
real_time = np.sum(correlator(t, E_b, S_b, kT)) * (t[1] - t[0])
assert abs(real_time / shifted_kernel(E_b, S_b, kT) - 1) < 1e-7

# ---- test: least lattice energy at coincidence is lam/4 ----
rng = np.random.default_rng(7)
A = rng.normal(size=(6, 6))
K = A @ A.T + np.eye(6)
fL, fR = rng.normal(size=(2, 6))
fR *= np.sqrt(fL @ np.linalg.solve(K, fL) / (fR @ np.linalg.solve(K, fR)))
xL, xR = np.linalg.solve(K, fL), np.linalg.solve(K, fR)


def energy(x, f):
    return 0.5 * x @ K @ x - f @ x


lam_lat = energy(xL, fR) - energy(xR, fR)
g = fL - fR
kkt = np.block([[K, g[:, None]], [g[None, :], np.zeros((1, 1))]])
x_c = np.linalg.solve(kkt, np.append(fL, 0.0))[:6]
assert abs((energy(x_c, fL) - energy(xL, fL)) / (lam_lat / 4) - 1) < 1e-9
samples = rng.normal(size=(200000, 6)) @ np.linalg.inv(np.linalg.cholesky(K))
assert abs(np.var(samples @ g) / (2 * lam_lat) - 1) < 0.02  # kT = 1, sampling

# ---- test: classical one-way crossing rate of the energy gap ----
u, S_u = acoustic_bath(1.0, 1.0, 40)
amp = np.sqrt(S_u * u)
tt = np.arange(0, 100, 0.05)
gap = (rng.normal(size=(2000, 40)) * amp) @ np.cos(np.outer(u, tt)) \
    + (rng.normal(size=(2000, 40)) * amp) @ np.sin(np.outer(u, tt))
ups = np.sum((gap[:, :-1] < 1.5) & (gap[:, 1:] >= 1.5))
rate_up = ups / (2000 * tt[-1])
w_eff = np.sqrt(np.sum(S_u * u**3))
assert abs(rate_up / (w_eff / (2 * np.pi) * np.exp(-1.125)) - 1) < 0.05

# ---- worked example: proton between bridging oxygens in SiO2 ----
T, Ea, cutoff = 400.0, 0.8, 0.043
sep, barrier = 0.07, 0.6
lam = 4 * Ea
E, S = acoustic_bath(lam, cutoff)
E_rms = np.sqrt(np.sum(S * E**3) / lam)

# tests: limit, first correction and Arrhenius slope for this bath
for temp, tol in ((400.0, 0.05), (1600.0, 0.02)):
    lnr = np.log(shifted_kernel(E, S, KB * temp) / fs_kernel(lam, KB * temp))
    assert abs(lnr / log_correction(E, S, KB * temp) - 1) < tol
assert abs(lnr) < 0.02


def slope(kernel, kT):
    b, h = 1 / kT, 1e-3 / kT
    return -(np.log(kernel(1 / (b + h))) - np.log(kernel(1 / (b - h)))) / (2 * h)


def full(k):
    return shifted_kernel(E, S, k)


hot = KB * 3000.0
assert abs(slope(full, hot) - (Ea - hot / 2)) < 0.003

levels = {"H": well_levels(M_H, sep, barrier),
          "D": well_levels(M_D, sep, barrier)}
for name, mass in (("H", M_H), ("D", M_D)):
    ref = well_levels_oscillator(mass, sep, barrier)
    assert abs((ref[1] - ref[0]) / (levels[name][1] - levels[name][0]) - 1) < 1e-5
J = {k: (v[1] - v[0]) / 2 for k, v in levels.items()}
J_exc = {k: (v[3] - v[2]) / 2 for k, v in levels.items()}
E_exc = {k: (v[2] + v[3] - v[0] - v[1]) / 2 for k, v in levels.items()}
rate = {k: J[k]**2 * fs_kernel(lam, kT) / HBAR for k in J}
crossing = E_rms / (2 * np.pi * HBAR) * np.exp(-Ea / kT)


def per_crossing(j):
    """Golden-rule rate divided by the classical one-way crossing rate."""
    return j**2 * fs_kernel(lam, kT) / HBAR / crossing


# effects left out of the model
excited = {k: np.exp(-E_exc[k] / kT) * min(per_crossing(J_exc[k]), 1)
           / per_crossing(J[k]) for k in J}
mu = 8 * sc.atomic_mass
var = sc.hbar**2 / (2 * mu * cutoff * sc.e) / np.tanh(cutoff / (2 * kT))
sigma = np.sqrt(var) * 1e9
dev = np.linspace(-4, 4, 41)
gauss = np.exp(-dev**2 / 2)
gauss /= gauss.sum()
promoted = {}
for name, mass in (("H", M_H), ("D", M_D)):
    vals = []
    for z in dev:
        d = sep + z * sigma
        lev = well_levels(mass, d, barrier * (d / sep)**2)
        vals.append(min(per_crossing((lev[1] - lev[0]) / 2), 1))
    promoted[name] = gauss @ np.array(vals) / per_crossing(J[name])
stiff = 0.13
stiff_ratio = shifted_kernel(np.append(E, stiff),
                             np.append(0.8 * S, 0.2 * lam / stiff), kT) / full(kT)
field = 1.0  # MV/cm
drop = field * 0.1 * sep

print(f"temperature: {T:.0f} K, kT = {kT*1e3:.2f} meV")
print(f"activation energy Ea: {Ea:.2f} eV, lam = {lam:.2f} eV")
print(f"phonon cutoff: {cutoff*1e3:.0f} meV, rms phonon energy {E_rms*1e3:.1f} meV")
print(f"total Huang-Rhys factor: {S.sum():.1f}")
print(f"well separation: {sep:.3f} nm, barrier {barrier:.2f} eV")
for k in ("H", "D"):
    print(f"{k}: J = {J[k]*1e3:.4f} meV")
    print(f"{k}: ground doublet mean above well minimum "
          f"{(levels[k][0]+levels[k][1])/2:.4f} eV")
print(f"Ea/kT: {Ea/kT:.3f}, exp(-Ea/kT) = {np.exp(-Ea/kT):.3e}")
print(f"sqrt(pi/(4 Ea kT)): {np.sqrt(np.pi/(lam*kT)):.3f} 1/eV")
for k in ("H", "D"):
    print(f"{k}: prefactor {rate[k]*np.exp(Ea/kT):.3e} 1/s")
    print(f"{k}: Flynn-Stoneham rate {rate[k]:.3e} 1/s")
print(f"rate ratio H/D: {rate['H']/rate['D']:.1f}")
print("T (K) | rate H (1/s) | all-phonon rate H (1/s) | ratio")
for temp in (300.0, 350.0, 400.0, 500.0, 600.0):
    k_ = KB * temp
    a_, b_ = (J["H"]**2 / HBAR * f for f in (fs_kernel(lam, k_), full(k_)))
    print(f"{temp:.0f} | {a_:.3e} | {b_:.3e} | {b_/a_:.3f}")
print(f"predicted ratio from first correction, 400 K: "
      f"{np.exp(log_correction(E, S, kT)):.3f}")
print(f"Arrhenius slope at 400 K, limiting law: {Ea-kT/2:.4f} eV")
print(f"Arrhenius slope at 400 K, all-phonon: {slope(full, kT):.4f} eV")
print(f"zero-phonon weight exponent at 400 K: "
      f"{-np.sum(S/np.tanh(E/(2*kT))):.1f}")
print(f"classical one-way gap-crossing rate: {crossing:.3e} 1/s")
print("Neglected effects at 400 K (factors on the rate unless stated):")
for k in ("H", "D"):
    print(f"{k}: rate / one-way crossing rate {per_crossing(J[k]):.2e}")
    print(f"{k}: excited doublet at {E_exc[k]:.3f} eV, J = {J_exc[k]*1e3:.2f} meV")
    print(f"{k}: excited-to-excited hops only / ground rate {excited[k]:.3g}")
    print(f"{k}: oxygen-motion average of J^2, capped: {promoted[k]:.3g}")
print(f"rms oxygen-oxygen motion: {sigma:.4f} nm")
print(f"H/D ratio with oxygen motion: "
      f"{rate['H']*promoted['H']/(rate['D']*promoted['D']):.2f}")
print(f"20 % of lam in a {stiff*1e3:.0f} meV mode: {stiff_ratio:.2f}")
print(f"field {field:.0f} MV/cm: energy drop {drop*1e3:.1f} meV, "
      f"factor {bias_factor(drop, lam, kT):.3f}")
print(f"final site 0.1 eV higher: {bias_factor(-0.1, lam, kT):.3f}")
print("success")
```

Printed output:

```
temperature: 400 K, kT = 34.47 meV
activation energy Ea: 0.80 eV, lam = 3.20 eV
phonon cutoff: 43 meV, rms phonon energy 33.3 meV
total Huang-Rhys factor: 111.6
well separation: 0.070 nm, barrier 0.60 eV
H: J = 0.4842 meV
H: ground doublet mean above well minimum 0.1921 eV
D: J = 0.0160 meV
D: ground doublet mean above well minimum 0.1380 eV
Ea/kT: 23.209, exp(-Ea/kT) = 8.326e-11
sqrt(pi/(4 Ea kT)): 5.337 1/eV
H: prefactor 1.901e+09 1/s
H: Flynn-Stoneham rate 1.583e-01 1/s
D: prefactor 2.086e+06 1/s
D: Flynn-Stoneham rate 1.737e-04 1/s
rate ratio H/D: 911.5
T (K) | rate H (1/s) | all-phonon rate H (1/s) | ratio
300 | 7.982e-05 | 2.292e-04 | 2.871
350 | 6.145e-03 | 1.208e-02 | 1.966
400 | 1.583e-01 | 2.506e-01 | 1.583
500 | 1.469e+01 | 1.867e+01 | 1.271
600 | 2.960e+02 | 3.409e+02 | 1.152
predicted ratio from first correction, 400 K: 1.602
Arrhenius slope at 400 K, limiting law: 0.7828 eV
Arrhenius slope at 400 K, all-phonon: 0.7368 eV
zero-phonon weight exponent at 400 K: -373.2
classical one-way gap-crossing rate: 6.706e+02 1/s
Neglected effects at 400 K (factors on the rate unless stated):
H: rate / one-way crossing rate 2.36e-04
H: excited doublet at 0.334 eV, J = 18.90 meV
H: excited-to-excited hops only / ground rate 0.0953
H: oxygen-motion average of J^2, capped: 87.3
D: rate / one-way crossing rate 2.59e-07
D: excited doublet at 0.254 eV, J = 1.34 meV
D: excited-to-excited hops only / ground rate 4.39
D: oxygen-motion average of J^2, capped: 6.4e+03
rms oxygen-oxygen motion: 0.0105 nm
H/D ratio with oxygen motion: 12.42
20 % of lam in a 130 meV mode: 2.64
field 1 MV/cm: energy drop 7.0 meV, factor 1.107
final site 0.1 eV higher: 0.229
success
```
